# Why methylene bridges can stiffen a silica-type network: a numerical check

```python
"""Constraint counting and stiffness of Si-X-Si networks, X = O or CH2.

Result under test: a backbone formula unit SiX2 has 9 degrees of freedom.
It has 9 constraints if Si-X-Si angles are free and 11 if they are held.
At 9 constraints some macroscopic strains cost no energy; holding the bridge
angle makes them cost energy and never softens the network.
Symbols: k_stretch (eV/A^2) bond constant, k_si (eV/rad^2) X-Si-X bend,
k_bridge (eV/rad^2) Si-X-Si bend, C elastic matrix (GPa, Voigt order
xx, yy, zz, yz, xz, xy with engineering shear strains).
Elastic energy = sum of k*(change)^2/2 about an unstressed reference.
It leaves out the contact repulsion used to build the networks. Keeping that
repulsion and its stress would make the Si(CH2)2 network much stiffer and
hardly change SiO2, so the moduli compare the reduced model only.
"""
import itertools
import numpy as np
from scipy import constants, linalg
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
GPA = constants.e * 1e21          # one eV per cubic angstrom, in GPa
KB_EV = constants.k / constants.e


# ---------- force constants from small molecules ----------
def molecule_energy(bridge, bond, angle_deg, hch_deg=107.0):
    """Frozen-core MP2 energy (eV) of H3Si-X-SiH3 with the given bridge."""
    half = np.radians(angle_deg) / 2
    atoms = [(bridge, (0.0, 0.0, 0.0))]
    y_axis = np.array([0.0, 1.0, 0.0])
    for side in (1, -1):
        axis = np.array([side * np.sin(half), 0.0, np.cos(half)])
        perp = np.array([side * np.cos(half), 0.0, -np.sin(half)])
        silicon = bond * axis
        atoms.append(("Si", tuple(silicon)))
        for turn in (0.0, 2 * np.pi / 3, -2 * np.pi / 3):
            radial = np.cos(turn) * perp + np.sin(turn) * y_axis
            direction = axis / 3 + np.sqrt(8) / 3 * radial
            atoms.append(("H", tuple(silicon + 1.48 * direction)))
    if bridge == "C":
        h = np.radians(hch_deg) / 2
        for side in (1, -1):
            atoms.append(("H", (0.0, side * 1.09 * np.sin(h),
                                -1.09 * np.cos(h))))
    mol = gto.M(atom=atoms, basis="6-31g*", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    correlation = mp.MP2(mf, frozen=11).kernel()[0]
    return (mf.e_tot + correlation) * HARTREE_EV


def molecular_constants(bridge, bond, angle):
    dr, da = 0.04, 12.0
    e0 = molecule_energy(bridge, bond, angle)
    rp = molecule_energy(bridge, bond + dr, angle)
    rm = molecule_energy(bridge, bond - dr, angle)
    ap = molecule_energy(bridge, bond, angle + da)
    am = molecule_energy(bridge, bond, angle - da)
    curvature_r = (rp + rm - 2 * e0) / dr**2
    rest_bond = bond - (rp - rm) / (2 * dr) / curvature_r
    step = np.radians(da)
    rigid_bend = (ap + am - 2 * e0) / step**2
    bend = rigid_bend
    if bridge == "C":             # let the H-C-H angle follow the bend
        dh = 8.0
        hp = molecule_energy(bridge, bond, angle, 107.0 + dh)
        hm = molecule_energy(bridge, bond, angle, 107.0 - dh)
        both = molecule_energy(bridge, bond, angle + da, 107.0 + dh)
        hstep = np.radians(dh)
        k_hh = (hp + hm - 2 * e0) / hstep**2
        k_ah = (both - ap - hp + e0) / (step * hstep)
        bend = rigid_bend - k_ah**2 / k_hh
    # two bonds are stretched together, so each carries half the curvature
    return dict(bond=rest_bond, stretch=curvature_r / 2,
                rigid=rigid_bend, bridge=bend)


oxygen = molecular_constants("O", 1.66, 145.0)
carbon = molecular_constants("C", 1.88, 114.0)
assert oxygen["bridge"] > 0
assert carbon["bridge"] > 2 * oxygen["bridge"]


# ---------- bond lengths, angles and their derivatives ----------
def separation(frac, cell, i, j):
    d = frac[j] - frac[i]
    return (d - np.round(d)) @ cell


def strain_part(g, v):
    """Coefficients of the six strains in g . (strain v)."""
    return np.stack([g[:, 0] * v[:, 0], g[:, 1] * v[:, 1], g[:, 2] * v[:, 2],
                     (g[:, 1] * v[:, 2] + g[:, 2] * v[:, 1]) / 2,
                     (g[:, 0] * v[:, 2] + g[:, 2] * v[:, 0]) / 2,
                     (g[:, 0] * v[:, 1] + g[:, 1] * v[:, 0]) / 2], axis=1)


def internal(frac, cell, bonds, angles):
    nb, m = len(bonds), len(bonds) + len(angles)
    value = np.zeros(m)
    jac = np.zeros((m, len(frac), 3))
    affine = np.zeros((m, 6))
    v = separation(frac, cell, bonds[:, 0], bonds[:, 1])
    length = np.linalg.norm(v, axis=1)
    unit = v / length[:, None]
    rows = np.arange(nb)
    value[:nb] = length
    jac[rows, bonds[:, 1]] += unit
    jac[rows, bonds[:, 0]] -= unit
    affine[:nb] = strain_part(unit, v)
    if len(angles):
        c, i, k = angles.T
        a, b = separation(frac, cell, c, i), separation(frac, cell, c, k)
        la = np.linalg.norm(a, axis=1)[:, None]
        lb = np.linalg.norm(b, axis=1)[:, None]
        ua, ub = a / la, b / lb
        cosine = np.clip(np.sum(ua * ub, axis=1), -1, 1)[:, None]
        sine = np.sqrt(np.maximum(1 - cosine**2, 1e-12))
        ga = -(ub - cosine * ua) / (la * sine)
        gb = -(ua - cosine * ub) / (lb * sine)
        rows = np.arange(nb, m)
        value[nb:] = np.arccos(cosine[:, 0])
        jac[rows, i] += ga
        jac[rows, k] += gb
        jac[rows, c] -= ga + gb
        affine[nb:] = strain_part(ga, a) + strain_part(gb, b)
    return value, jac.reshape(m, 3 * len(frac)), affine


# ---------- local constraint numbers from numerical ranks ----------
def star_bends(neighbours):
    rng = np.random.default_rng(neighbours)
    frac = np.vstack([np.zeros(3), rng.normal(size=(neighbours, 3)) * 0.03])
    bonds = np.array([(0, j) for j in range(1, neighbours + 1)])
    pairs = itertools.combinations(range(1, neighbours + 1), 2)
    angles = np.array([(0, i, j) for i, j in pairs])
    jac = internal(frac, np.eye(3) * 50, bonds, angles)[1]
    return (np.linalg.matrix_rank(jac, tol=1e-9)
            - np.linalg.matrix_rank(jac[:neighbours], tol=1e-9))


for r in (2, 3, 4):
    assert star_bends(r) == 2 * r - 3
bonds_per_unit = 4
count_free = bonds_per_unit + star_bends(4)
count_held = count_free + 2 * star_bends(2)
count_all_atoms = bonds_per_unit + 4 + 3 * star_bends(4)
freedoms_all_atoms = 3 * (1 + 2 + 4)
assert (count_free, count_held) == (9, 11)
assert count_all_atoms - freedoms_all_atoms == count_held - 9


# ---------- network with the connectivity of cristobalite ----------
def connectivity():
    period = np.array([8, 8, 4])
    fcc = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
    first = [np.array(f) + 4 * np.array((i, j, 0))
             for i in range(2) for j in range(2) for f in fcc]
    second = [(p + 1) % period for p in first]
    sites = first + second
    index = {tuple(p % period): n for n, p in enumerate(sites)}
    steps = np.array([(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)])
    points, bonds, bridge_angles = list(sites), [], []
    around = {n: [] for n in range(len(sites))}
    for n, p in enumerate(first):
        for s in steps:
            other, x = index[tuple((p + s) % period)], len(points)
            points.append(p + s / 2)
            bonds += [(n, x), (other, x)]
            bridge_angles.append((x, n, other))
            around[n].append(x)
            around[other].append(x)
    si_angles = [(n, i, j) for n in around
                 for i, j in itertools.combinations(around[n], 2)]
    linked = {tuple(sorted(a[1:])) for a in si_angles}
    apart = [p for p in itertools.combinations(range(len(sites), len(points)), 2)
             if p not in linked]
    return (np.array(points) / period, np.array(bonds),
            np.array(si_angles + bridge_angles), np.array(apart), len(sites))


START, BONDS, ANGLES, APART, N_SI = connectivity()
N_BOND, N_BRIDGE = len(BONDS), 2 * N_SI
N_SI_ANGLE = len(ANGLES) - N_BRIDGE
assert N_BOND == 4 * N_SI and N_SI_ANGLE == 6 * N_SI
K_SI = 3.0                        # chosen X-Si-X bend constant, eV/rad^2


def weights(k_stretch, k_si, k_bridge):
    return np.sqrt(np.concatenate([np.full(N_BOND, k_stretch),
                                   np.full(N_SI_ANGLE, k_si),
                                   np.full(N_BRIDGE, k_bridge)]))


def build(data, angle_deg, contact, seed):
    """Relax a random start towards the rest lengths and rest angles."""
    rng = np.random.default_rng(seed)
    spacing = 2 * data["bond"] * np.sin(np.radians(angle_deg) / 2)
    edge = 4 * spacing / np.sqrt(3)
    cell = np.diag([2 * edge, 2 * edge, edge])
    noise = rng.normal(size=START.shape) * 0.15
    noise[N_SI:] *= 3
    frac = START + noise @ np.linalg.inv(cell)
    target = np.concatenate([np.full(N_BOND, data["bond"]),
                             np.full(N_SI_ANGLE, np.arccos(-1 / 3)),
                             np.full(N_BRIDGE, np.radians(angle_deg))])
    w = weights(data["stretch"], K_SI, data["bridge"])

    def system(f, h):
        q, jac, aff = internal(f, h, BONDS, ANGLES)
        gap = np.linalg.norm(separation(f, h, APART[:, 0], APART[:, 1]), axis=1)
        near = APART[gap < contact]          # may be empty
        d, jn, an = internal(f, h, near, np.zeros((0, 3), int))
        res = np.concatenate([w * (q - target), d - contact])
        mat = np.vstack([np.hstack([jac, aff[:, :3]]) * w[:, None],
                         np.hstack([jn, an[:, :3]])])
        return res, mat

    damping = 1.0
    res, mat = system(frac, cell)
    for _ in range(70):
        normal = mat.T @ mat
        normal[np.diag_indices_from(normal)] += damping
        step = -np.linalg.solve(normal, mat.T @ res)
        if np.max(np.abs(step)) > 0.8:
            step *= 0.8 / np.max(np.abs(step))
        new_frac = frac + step[:-3].reshape(-1, 3) @ np.linalg.inv(cell)
        new_cell = cell @ np.diag(1 + np.clip(step[-3:], -0.05, 0.05))
        new_res, new_mat = system(new_frac, new_cell)
        gain = 1 - (new_res @ new_res) / (res @ res)
        if gain > 0:
            frac, cell, res, mat = new_frac, new_cell, new_res, new_mat
            damping = max(damping / 3, 1e-6)
            if gain < 1e-7:
                break
        else:
            damping *= 4
    q, jac, aff = internal(frac, cell, BONDS, ANGLES)
    gap = np.linalg.norm(separation(frac, cell, APART[:, 0], APART[:, 1]), axis=1)
    return dict(frac=frac, cell=cell, q=q, jac=jac, aff=aff, closest=gap.min(),
                volume=np.linalg.det(cell))


def elastic(net, k_stretch, k_si, k_bridge):
    w = weights(k_stretch, k_si, k_bridge)[:, None]
    shift = linalg.lstsq(w * net["jac"], w * net["aff"], cond=1e-11)[0]
    left = w * (net["aff"] - net["jac"] @ shift)
    return left.T @ left / net["volume"] * GPA


def young(c):
    """Young's modulus from the mean of the Voigt and Reuss averages."""
    s = np.linalg.inv(c)

    def sums(m):
        return np.trace(m[:3, :3]), m[0, 1] + m[0, 2] + m[1, 2], np.trace(m[3:, 3:])
    a, b, d = sums(c)
    sa, sb, sd = sums(s)
    bulk = ((a + 2 * b) / 9 + 1 / (sa + 2 * sb)) / 2
    shear = ((a - b + 3 * d) / 15 + 15 / (4 * sa - 4 * sb + 3 * sd)) / 2
    return 9 * bulk * shear / (3 * bulk + shear)


# the averaging must return the modulus of an isotropic solid
lame, mu = 20.0, 30.0
iso = np.diag([2 * mu] * 3 + [mu] * 3)
iso[:3, :3] += lame
assert abs(young(iso) - mu * (3 * lame + 2 * mu) / (lame + mu)) < 1e-9

SEEDS = (1, 2, 3)
silica = [build(oxygen, 145.0, 3.0, s) for s in SEEDS]
carbo = [build(carbon, 114.0, 3.4, s) for s in SEEDS]

# ---------- rank limit, monotonicity and small-constant law ----------
zero_modes, loaded_free, loaded_held = [], [], []
for net, data in [(n, oxygen) for n in silica] + [(n, carbon) for n in carbo]:
    singular = np.linalg.svd(net["jac"][:-N_BRIDGE], compute_uv=False)
    rank = int(np.sum(singular > 1e-9 * singular[0]))
    zeros = 9 * N_SI - rank
    free = np.linalg.eigvalsh(elastic(net, data["stretch"], K_SI, 0.0))
    weak = elastic(net, data["stretch"], K_SI, oxygen["bridge"])
    firm = elastic(net, data["stretch"], K_SI, carbon["bridge"])
    n_free = int(np.sum(free > 1e-9))
    n_held = int(np.sum(np.linalg.eigvalsh(firm) > 1e-3))
    assert n_free <= zeros and n_free < 6 and n_held == 6
    assert np.linalg.eigvalsh(firm - weak)[0] > -1e-7
    zero_modes.append(zeros)
    loaded_free.append(n_free)
    loaded_held.append(n_held)
tiny = [np.linalg.eigvalsh(elastic(silica[0], oxygen["stretch"], K_SI, k))[0]
        for k in (1e-6, 2e-6)]
soft_ratio = tiny[1] / tiny[0]
assert abs(soft_ratio - 2) < 0.06


# ---------- linear response against a really strained, relaxed cell ----------
def strained_energy(net, w, gamma):
    strain = np.eye(3)
    strain[0, 1] = strain[1, 0] = gamma / 2
    cell, frac = net["cell"] @ strain, net["frac"].copy()
    for _ in range(8):
        q, jac, _ = internal(frac, cell, BONDS, ANGLES)
        move = linalg.lstsq(w[:, None] * jac, -w * (q - net["q"]), cond=1e-11)[0]
        frac = frac + move.reshape(-1, 3) @ np.linalg.inv(cell)
    q = internal(frac, cell, BONDS, ANGLES)[0]
    return np.sum((w * (q - net["q"]))**2) / 2


gamma = 5e-4
w_c = weights(carbon["stretch"], K_SI, carbon["bridge"])
direct = sum(strained_energy(carbo[0], w_c, g) for g in (gamma, -gamma))
direct *= GPA / (carbo[0]["volume"] * gamma**2)
linear = elastic(carbo[0], carbon["stretch"], K_SI, carbon["bridge"])[5, 5]
assert abs(direct / linear - 1) < 0.01


# ---------- the swap, stage by stage ----------
def sample(nets, k_stretch, k_si, k_bridge):
    return np.array([young(elastic(n, k_stretch, k_si, k_bridge)) for n in nets])


ks_o, ks_c = oxygen["stretch"], carbon["stretch"]
kb_o, kb_c = oxygen["bridge"], carbon["bridge"]
stages = [("SiO2 network", sample(silica, ks_o, K_SI, kb_o)),
          ("same, Si-C stretch constant", sample(silica, ks_c, K_SI, kb_o)),
          ("same, also CH2 bridge bend", sample(silica, ks_c, K_SI, kb_c)),
          ("Si(CH2)2 network, own geometry", sample(carbo, ks_c, K_SI, kb_c)),
          ("Si(CH2)2, O-like bridge bend", sample(carbo, ks_c, K_SI, kb_o)),
          ("Si(CH2)2, C-Si-C bend halved", sample(carbo, ks_c, K_SI / 2, kb_c))]


def thermal_spread(k, temperature):
    """Rms angle (deg) from direct Boltzmann averaging of a harmonic bend.

    The harmonic estimate fails for O at 673 K: the angle cannot open past
    180 deg, and the computed bending curve gives about 13-14 deg.
    """
    width = np.sqrt(KB_EV * temperature / k)
    x = np.linspace(-8 * width, 8 * width, 4001)
    p = np.exp(-k * x**2 / (2 * KB_EV * temperature))
    spread = np.sqrt(np.sum(p * x**2) / np.sum(p))
    assert abs(spread / width - 1) < 1e-6
    return np.degrees(spread)


print(f"constraints per unit, bridge angles free: {count_free}")
print(f"constraints per unit, bridge angles held: {count_held}")
print(f"all-atom Si(CH2)2: {count_all_atoms} constraints, "
      f"{freedoms_all_atoms} freedoms")
print("Molecules, frozen-core MP2/6-31G*:")
for name, d in (("O", oxygen), ("CH2", carbon)):
    print(f" {name}: rest bond {d['bond']:.3f} A, stretch {d['stretch']:.1f} eV/A^2")
    print(f" {name}: bridge bend {d['bridge']:.2f} eV/rad^2 "
          f"(rigid H-C-H or none: {d['rigid']:.2f})")
    print(f" {name}: harmonic estimate of thermal angle spread {thermal_spread(d['bridge'], 300):.1f} deg "
          f"at 300 K, {thermal_spread(d['bridge'], 673):.1f} deg at 673 K")
print(f"bridge bend ratio CH2/O: {kb_c / kb_o:.1f}")
print(f"chosen X-Si-X bend: {K_SI:.1f} eV/rad^2")
print(f"cell: {N_SI} Si, {N_BRIDGE} bridges, {len(SEEDS)} random starts")
masses = {"SiO2": 28.085 + 2 * 15.999, "Si(CH2)2": 28.085 + 2 * (12.011 + 2.016)}
for name, nets in (("SiO2", silica), ("Si(CH2)2", carbo)):
    rho = np.mean([N_SI * masses[name] * constants.atomic_mass * 1e27
                   / n["volume"] for n in nets])
    bridge_q = np.degrees(np.concatenate([n["q"][-N_BRIDGE:] for n in nets]))
    si_q = np.degrees(np.concatenate([n["q"][N_BOND:-N_BRIDGE] for n in nets]))
    print(f" {name}: density {rho:.2f} g/cm3, closest X-X not sharing a Si "
          f"{min(n['closest'] for n in nets):.2f} A")
    print(f" {name}: Si-X-Si angle {bridge_q.mean():.1f} +- {bridge_q.std():.1f} deg, "
          f"X-Si-X spread {si_q.std():.1f} deg")
print("Six networks, SiO2 first:")
print(f" zero modes with free bridge angles: {zero_modes}")
print(f" strains (of 6) that cost energy, angles free: {loaded_free}")
print(f" strains (of 6) that cost energy, angles held: {loaded_held}")
print(f"softest modulus ratio on doubling a tiny bridge bend: {soft_ratio:.3f}")
print(f"shear modulus C66, linear {linear:.3f} GPa, strained cell {direct:.3f} GPa")
print("Young's modulus without contact repulsion, mean and standard deviation over starts:")
for name, values in stages:
    print(f" {name}: {values.mean():.1f} +- {values.std(ddof=1):.1f} GPa")
e_o, e_c = stages[0][1].mean(), stages[3][1].mean()
print(f"ratio Si(CH2)2 / SiO2: {e_c / e_o:.2f}")
print(f"ratio Si(CH2)2 / same with O-like bend: {e_c / stages[4][1].mean():.2f}")
print(f"upper bound at 25% porosity: SiO2 {0.75 * e_o:.1f} GPa, "
      f"Si(CH2)2 {0.75 * e_c:.1f} GPa")
print("checks complete")
```

Output:

```
constraints per unit, bridge angles free: 9
constraints per unit, bridge angles held: 11
all-atom Si(CH2)2: 23 constraints, 21 freedoms
Molecules, frozen-core MP2/6-31G*:
 O: rest bond 1.661 A, stretch 33.7 eV/A^2
 O: bridge bend 0.49 eV/rad^2 (rigid H-C-H or none: 0.49)
 O: harmonic estimate of thermal angle spread 13.2 deg at 300 K, 19.8 deg at 673 K
 CH2: rest bond 1.888 A, stretch 19.7 eV/A^2
 CH2: bridge bend 4.05 eV/rad^2 (rigid H-C-H or none: 4.20)
 CH2: harmonic estimate of thermal angle spread 4.6 deg at 300 K, 6.9 deg at 673 K
bridge bend ratio CH2/O: 8.3
chosen X-Si-X bend: 3.0 eV/rad^2
cell: 32 Si, 64 bridges, 3 random starts
 SiO2: density 2.07 g/cm3, closest X-X not sharing a Si 3.16 A
 SiO2: Si-X-Si angle 145.6 +- 3.2 deg, X-Si-X spread 0.6 deg
 Si(CH2)2: density 1.84 g/cm3, closest X-X not sharing a Si 2.86 A
 Si(CH2)2: Si-X-Si angle 118.5 +- 2.1 deg, X-Si-X spread 3.5 deg
Six networks, SiO2 first:
 zero modes with free bridge angles: [3, 3, 3, 3, 3, 3]
 strains (of 6) that cost energy, angles free: [3, 3, 3, 3, 3, 3]
 strains (of 6) that cost energy, angles held: [6, 6, 6, 6, 6, 6]
softest modulus ratio on doubling a tiny bridge bend: 1.997
shear modulus C66, linear 17.748 GPa, strained cell 17.748 GPa
Young's modulus without contact repulsion, mean and standard deviation over starts:
 SiO2 network: 32.4 +- 0.2 GPa
 same, Si-C stretch constant: 31.2 +- 0.2 GPa
 same, also CH2 bridge bend: 55.9 +- 0.8 GPa
 Si(CH2)2 network, own geometry: 36.6 +- 0.2 GPa
 Si(CH2)2, O-like bridge bend: 14.7 +- 0.8 GPa
 Si(CH2)2, C-Si-C bend halved: 22.9 +- 0.2 GPa
ratio Si(CH2)2 / SiO2: 1.13
ratio Si(CH2)2 / same with O-like bend: 2.49
upper bound at 25% porosity: SiO2 24.3 GPa, Si(CH2)2 27.5 GPa
checks complete
```
